# Leading Thermal Extension of a Morse Bond, with a Ge–Te Example: verification in Python

```python
"""
Result under test: a classical Morse bond V(x) = D*(1 - exp(-a*x))**2 has the
leading thermal stretch <x> = 3*k*T/(4*a*D), counted from the minimum.
D: well depth (eV); a: inverse width (1/nm); x: stretch (nm); t = k*T/D.
The stretch is limited to a finite range, since the Morse plateau would
otherwise make the Boltzmann integral diverge.
Also sized: second order, quantum motion, rotation, an opposite bond, plateau.
"""
import numpy as np
import sympy as sp
from scipy import constants as const

# Illustrative parameters for a short Ge-Te bond, not fitted to data
D = 1.8
a = 12.0
r0 = 0.28
r_long = 0.32
mass_ge, mass_te = 72.63, 127.60
temperatures = (300.0, 450.0, 900.0)
kB = const.k / const.e
PM = 1000.0  # pm per nm


def morse(x):
    return D * (1.0 - np.exp(-a * x))**2


def morse_slope(x):
    return 2 * D * a * (np.exp(-a * x) - np.exp(-2 * a * x))


x = np.linspace(-0.25, 0.5, 200001)
dx = x[1] - x[0]


def classical_mean(values, potential, kT, measure=1.0):
    weight = measure * np.exp(-(potential - potential.min()) / kT)
    return np.sum(values * weight) / np.sum(weight)


def first_order_slope(values, potential, measure=1.0):
    """Limit of <values>/t for t -> 0, with the linear error removed."""
    t = 0.002
    coarse = classical_mean(values, potential, t * D, measure) / t
    fine = classical_mean(values, potential, t * D / 2, measure) / (t / 2)
    return 2 * fine - coarse, (coarse - fine) / (t / 2)


# Symbolic expansion of the Boltzmann factor in powers of eps = sqrt(t)
eps, s, q, g, h, f = sp.symbols("eps s q g h f")
delta = g * eps * s**3 - h * eps**2 * s**4 - f * eps**3 * s**5
factor = sp.expand(1 + delta + delta**2 / 2 + delta**3 / 6)


def gaussian_average(expression):
    total = 0
    for (power,), coefficient in sp.Poly(expression, s).terms():
        if power % 2 == 0:
            n = power // 2
            total += coefficient * sp.factorial2(2 * n - 1) / 2**n
    return sp.expand(total)


numerator = gaussian_average(sp.expand(eps * s * factor))
denominator = gaussian_average(factor)
first = numerator.coeff(eps, 2)
second = sp.expand(numerator.coeff(eps, 4) - first * denominator.coeff(eps, 2))
assert first.free_symbols == {g}      # only the cubic term acts at first order
assert h in second.free_symbols       # the quartic term acts at second order
taylor = sp.series((1 - sp.exp(-q))**2, q, 0, 6).removeO()
morse_values = {g: -taylor.coeff(q, 3), h: taylor.coeff(q, 4),
                f: taylor.coeff(q, 5)}
c1 = first.subs(morse_values)
c2 = second.subs(morse_values)
assert c1 == sp.Rational(3, 4) and c2 == sp.Rational(19, 16)

# Direct Boltzmann sums in the low-temperature limit
V = morse(x)
limit1, limit2 = first_order_slope(a * x, V)
square_limit, _ = first_order_slope((a * x)**2, V)
assert abs(limit1 - 3 / 4) < 5e-5
assert abs(limit2 - 19 / 16) < 0.02
assert abs(square_limit - 1 / 2) < 5e-4
assert abs(limit1 / square_limit - 3 / 2) < 2e-3

print(f"Well depth D = {D:.2f} eV")
print(f"Inverse width a = {a:.1f} 1/nm")
print(f"Short bond length r0 = {r0:.3f} nm")
print(f"Long opposite bond length = {r_long:.3f} nm")
print(f"Symbolic first and second coefficients = {c1}, {c2}")
print(f"Numerical limit of a<x>/t = {limit1:.5f}")
print(f"Numerical second coefficient = {limit2:.3f}")
print(f"Numerical limit of a^2<x^2>/t = {square_limit:.5f}")

leading, full = {}, {}
for T in temperatures:
    kT = kB * T
    t = kT / D
    leading[T] = 3 * kT / (4 * a * D)
    full[T] = classical_mean(x, V, kT)
    two_terms = leading[T] + 19 * t**2 / (16 * a)
    assert abs(full[T] - two_terms) / leading[T] < 8 * t**2
    print(f"{T:.0f} K: kT = {kT:.5f} eV, t = {t:.5f}")
    print(f"{T:.0f} K: leading stretch = {leading[T]*PM:.4f} pm")
    print(f"{T:.0f} K: two-term stretch = {two_terms*PM:.4f} pm")
    print(f"{T:.0f} K: full classical stretch = {full[T]*PM:.4f} pm")
    print(f"{T:.0f} K: leading strain = {100*leading[T]/r0:.3f} percent")
alpha = 3 * kB / (4 * a * D * r0)
print(f"Leading bond expansion coefficient = {alpha:.3e} 1/K")

# Mean force vanishes in the classical average
T = 300.0
kT = kB * T
force = morse_slope(x)
rms_force = np.sqrt(classical_mean(force**2, V, kT))
assert abs(classical_mean(force, V, kT)) < 1e-8 * rms_force

# Quantum Morse bond: sinc-grid Hamiltonian, all levels thermally weighted
mu = mass_ge * mass_te / (mass_ge + mass_te) * const.atomic_mass
kinetic = const.hbar**2 / (2 * mu) / const.e * 1e18  # eV nm^2
stiffness = 2 * D * a**2                             # eV/nm^2
quantum = np.sqrt(2 * kinetic * stiffness)           # hbar*omega in eV
xq = np.linspace(-0.09, 0.30, 500)
step = xq[1] - xq[0]
i = np.arange(xq.size)
gap = i[:, None] - i[None, :]
safe_gap = np.where(gap == 0, 1, gap)
H = kinetic / step**2 * np.where(gap == 0, np.pi**2 / 3,
                                 2.0 * (-1.0)**np.abs(gap) / safe_gap**2)
H[i, i] += morse(xq)
levels, states = np.linalg.eigh(H)
level_x = (states**2).T @ xq
level_force = (states**2).T @ morse_slope(xq)
ground_rms = np.sqrt((states[:, 0]**2) @ morse_slope(xq)**2)
assert abs(level_force[0]) < 1e-5 * ground_rms


def quantum_mean(T):
    weight = np.exp(-(levels - levels[0]) / (kB * T))
    return weight @ level_x / weight.sum()


def oscillator_energy(T):
    return quantum / 2 / np.tanh(quantum / (2 * kB * T))


E = oscillator_energy(T)
E0 = quantum / 2
zero_formula = 3 * E0 / (4 * a * D)
growth_formula = 3 * (E - E0) / (4 * a * D)
growth = quantum_mean(T) - level_x[0]
excess_formula = 3 * (E - kT) / (4 * a * D)
excess = quantum_mean(T) - full[T]
ratio = quantum / kT
heat_factor = ratio**2 * np.exp(ratio) / (np.exp(ratio) - 1)**2
slope = (quantum_mean(T + 10) - quantum_mean(T - 10)) / 20
slope_formula = 3 * kB * heat_factor / (4 * a * D)
assert abs(level_x[0] / zero_formula - 1) < 0.02
assert abs(growth / growth_formula - 1) < 0.06
assert abs(excess / excess_formula - 1) < 0.12
assert abs(slope / slope_formula - 1) < 0.07
print(f"Atomic masses Ge, Te = {mass_ge:.2f}, {mass_te:.2f} u")
print(f"Force constant = {stiffness:.1f} eV/nm^2")
print(f"Vibrational quantum = {quantum:.5f} eV")
print(f"Mean oscillator energy at 300 K = {E:.5f} eV")
print(f"Zero-point stretch, formula = {zero_formula*PM:.4f} pm")
print(f"Zero-point stretch, diagonalized = {level_x[0]*PM:.4f} pm")
print(f"Quantum stretch at 300 K = {quantum_mean(T)*PM:.4f} pm")
print(f"Quantum minus classical at 300 K = {excess*PM:.4f} pm")
print(f"Same difference, formula = {excess_formula*PM:.4f} pm")
print(f"Growth 0 to 300 K, diagonalized = {growth*PM:.4f} pm")
print(f"Growth 0 to 300 K, formula = {growth_formula*PM:.4f} pm")
print(f"Heat-capacity factor at 300 K = {heat_factor:.4f}")

# Free rotation of an isolated pair: radial weight r^2
radial = (r0 + x)**2
rotation_limit, _ = first_order_slope(a * x, V, radial)
assert abs(rotation_limit - (3 / 4 + 1 / (a * r0))) < 2e-4
rotation = kT / (a**2 * D * r0)
rotating_full = classical_mean(x, V, kT, radial)
print(f"Rotation term at 300 K = {rotation*PM:.4f} pm")
print(f"Full stretch with rotation at 300 K = {rotating_full*PM:.4f} pm")

# Opposite long bond, outer atoms clamped, static pull balanced by an assumed
# constant force; a balancing force that varies with x would change the factor
stretch = r_long - r0
W = V + morse(stretch - x) + morse_slope(stretch) * x
h2 = 2 * np.exp(-2 * a * stretch) - np.exp(-a * stretch)
h3 = 4 * np.exp(-2 * a * stretch) - np.exp(-a * stretch)
cage_factor = (3 - h3) / (3 * (1 + h2)**2)
cage_limit, _ = first_order_slope(a * x, W)
assert abs(cage_limit - 0.75 * cage_factor) < 2e-4
cage_full = classical_mean(x, W, kT)
print(f"Opposite bond h2, h3 = {h2:.4f}, {h3:.4f}")
print(f"Opposite bond: factor on leading stretch = {cage_factor:.4f}")
print(f"Opposite bond: leading at 300 K = {cage_factor*leading[T]*PM:.4f} pm")
print(f"Opposite bond: full at 300 K = {cage_full*PM:.4f} pm")

# Plateau contribution when the limit moves from 0.5 to 1.0 nm at 900 K
T_hot = 900.0
t_hot = kB * T_hot / D
x_tail = np.linspace(0.5, 1.0, 20001)
tail_weight = x_tail * np.exp(-morse(x_tail) / (kB * T_hot))
tail_integral = np.sum((tail_weight[1:] + tail_weight[:-1]) / 2)
tail_integral *= x_tail[1] - x_tail[0]
tail = tail_integral / (np.sum(np.exp(-V / (kB * T_hot))) * dx)
tail_formula = (a * (1.0**2 - 0.5**2) / 2 * np.exp(-1 / t_hot)
                / np.sqrt(np.pi * t_hot))
assert abs(tail / tail_formula - 1) < 0.05
assert tail < 1e-5 * leading[T_hot]
print(f"Plateau from 0.5 to 1.0 nm at 900 K adds {tail*PM:.2e} pm")

print("finished without a failed check")
```

Printed output:

```
Well depth D = 1.80 eV
Inverse width a = 12.0 1/nm
Short bond length r0 = 0.280 nm
Long opposite bond length = 0.320 nm
Symbolic first and second coefficients = 3/4, 19/16
Numerical limit of a<x>/t = 0.74999
Numerical second coefficient = 1.198
Numerical limit of a^2<x^2>/t = 0.49999
300 K: kT = 0.02585 eV, t = 0.01436
300 K: leading stretch = 0.8976 pm
300 K: two-term stretch = 0.9181 pm
300 K: full classical stretch = 0.9190 pm
300 K: leading strain = 0.321 percent
450 K: kT = 0.03878 eV, t = 0.02154
450 K: leading stretch = 1.3465 pm
450 K: two-term stretch = 1.3924 pm
450 K: full classical stretch = 1.3955 pm
450 K: leading strain = 0.481 percent
900 K: kT = 0.07756 eV, t = 0.04309
900 K: leading stretch = 2.6929 pm
900 K: two-term stretch = 2.8766 pm
900 K: full classical stretch = 2.9047 pm
900 K: leading strain = 0.962 percent
Leading bond expansion coefficient = 1.069e-05 1/K
Atomic masses Ge, Te = 72.63, 127.60 u
Force constant = 518.4 eV/nm^2
Vibrational quantum = 0.02164 eV
Mean oscillator energy at 300 K = 0.02734 eV
Zero-point stretch, formula = 0.3757 pm
Zero-point stretch, diagonalized = 0.3765 pm
Quantum stretch at 300 K = 0.9711 pm
Quantum minus classical at 300 K = 0.0522 pm
Same difference, formula = 0.0518 pm
Growth 0 to 300 K, diagonalized = 0.5947 pm
Growth 0 to 300 K, formula = 0.5738 pm
Heat-capacity factor at 300 K = 0.9436
Rotation term at 300 K = 0.3562 pm
Full stretch with rotation at 300 K = 1.2899 pm
Opposite bond h2, h3 = 0.1470, 0.9128
Opposite bond: factor on leading stretch = 0.5288
Opposite bond: leading at 300 K = 0.4747 pm
Opposite bond: full at 300 K = 0.4580 pm
Plateau from 0.5 to 1.0 nm at 900 K adds 1.01e-06 pm
finished without a failed check
```
